# Core Removal in D3, Tkatchenko-Scheffler and VV10 Dispersion Schemes: a program that tests the result

```python
"""Response of density-based dispersion coefficients to removal of core density.

Results under test (atomic units):
  Hirshfeld ratio v = V/F, V = integral w r^3 n, F = free-atom r^3 moment.
  For a transferable core of moment c and fixed weights w:
      v_all = (v_valence*F_valence + c) / (F_valence + c).
  VV10 long-range coefficient:
      C6 = (3/pi) integral_0^infinity alpha(iu)^2 du,
      alpha(iu) = integral n/(omega0^2 + u^2),
      omega0^2 = C |grad n/n|^4 + 4 pi n/3.
Densities: Hartree-Fock for Na, Cl and NaCl, all-electron and with
LANL2DZ core potentials. 'Restored' means pseudo-valence plus free-atom core.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
from pyscf.dft import numint

BOHR = physical_constants["Bohr radius"][0] * 1e10
HARTREE = physical_constants["Hartree energy in eV"][0]
VOL = BOHR**3
C6_UNIT = HARTREE * BOHR**6
VV10_C, VV10_B = 0.0093, 5.9
BOND = 2.4
SYMBOLS = ("Na", "Cl")


def primitive_basis(symbol):
    """Uncontracted s, p, d functions plus one diffuse s and p function."""
    shells = gto.basis.load("def2-tzvp", symbol)
    exponents = {0: set(), 1: set(), 2: set()}
    for shell in shells:
        if shell[0] <= 2:
            exponents[shell[0]].update(row[0] for row in shell[1:])
    for l in (0, 1):
        exponents[l].add(min(exponents[l]) / 2.5)
    return [[l, [e, 1.0]] for l in exponents
            for e in sorted(exponents[l], reverse=True)]


BASIS = {s: primitive_basis(s) for s in SYMBOLS}
ECP = {s: "lanl2dz" for s in SYMBOLS}

# Filling per spin: (s shells, p shells), occupation of each spin orbital.
FILL_ALL = {"Na": (([1, 1, 1], [1]), ([1, 1], [1])),
            "Cl": (([1, 1, 1], [1, 1]), ([1, 1, 1], [1, 2 / 3]))}
FILL_ECP = {"Na": (([1], []), ([], [])),
            "Cl": (([1], [1]), ([1], [2 / 3]))}


def spherical_atom(symbol, use_ecp):
    options = {"ecp": {symbol: ECP[symbol]}} if use_ecp else {}
    mol = gto.M(atom=f"{symbol} 0 0 0", basis={symbol: BASIS[symbol]},
                spin=1, verbose=0, **options)
    filling = (FILL_ECP if use_ecp else FILL_ALL)[symbol]
    ao_l = np.array([mol.bas_angular(b) for b in range(mol.nbas)
                     for _ in range((2 * mol.bas_angular(b) + 1)
                                    * mol.bas_nctr(b))])
    mf = scf.uhf.UHF(mol)

    def fixed_occupation(mo_energy=None, mo_coeff=None):
        energies = np.array(mf.mo_energy if mo_energy is None else mo_energy)
        coeff = mf.mo_coeff if mo_coeff is None else mo_coeff
        occ = np.zeros(energies.shape)
        for spin in (0, 1):
            square = np.asarray(coeff[spin])**2
            for l in (0, 1):
                share = square[ao_l == l].sum(axis=0) / square.sum(axis=0)
                index = np.where(share > 0.5)[0]
                width = 2 * l + 1
                for k, value in enumerate(filling[spin][l]):
                    occ[spin, index[k * width:(k + 1) * width]] = value
        return occ

    mf.get_occ = fixed_occupation
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    occ = np.array(mf.mo_occ)
    core = np.zeros_like(occ)
    if not use_ecp:
        core[:, :5] = occ[:, :5]
    orbitals = np.hstack([mf.mo_coeff[0], mf.mo_coeff[1]])
    highest = np.array(mf.mo_energy)[0][occ[0] > 0].max()
    return {"mol": mol, "orb": orbitals, "core": core.ravel(),
            "val": (occ - core).ravel(), "level": highest}


def density(mol, orbitals, occupation, points):
    """Rows: density and its three Cartesian derivatives."""
    ao = numint.eval_ao(mol, points, deriv=1)
    keep = occupation > 1e-12
    scaled = orbitals[:, keep] * np.sqrt(occupation[keep])
    psi = ao[0] @ scaled
    result = np.empty((4, len(points)))
    result[0] = (psi**2).sum(axis=1)
    for k in (1, 2, 3):
        result[k] = 2 * (psi * (ao[k] @ scaled)).sum(axis=1)
    return result


all_atom = {s: spherical_atom(s, False) for s in SYMBOLS}
ecp_atom = {s: spherical_atom(s, True) for s in SYMBOLS}


def free_parts(symbol, points):
    a, e = all_atom[symbol], ecp_atom[symbol]
    core = density(a["mol"], a["orb"], a["core"], points)
    val = density(a["mol"], a["orb"], a["val"], points)
    pseudo = density(e["mol"], e["orb"], e["val"], points)
    return {"core": core, "all": core + val, "val": val,
            "ecp": pseudo, "restored": pseudo + core}


def omega_squared(d):
    n = np.maximum(d[0], 1e-30)
    slope_squared = (d[1:]**2).sum(axis=0) / n**2
    return VV10_C * slope_squared**2 + 4 * np.pi * n / 3


x_u, w_u = np.polynomial.legendre.leggauss(60)
U = 0.3 * (1 + x_u) / (1 - x_u)
DU = w_u * 0.6 / (1 - x_u)**2


def vv10_response(d, weights):
    """Static polarizability and C6 implied by the VV10 kernel."""
    keep = d[0] > 1e-11
    wn = weights[keep] * d[0][keep]
    w2 = omega_squared(d[:, keep])
    alpha_u = np.array([(wn / (w2 + u * u)).sum() for u in U])
    return (wn / w2).sum(), 3 / np.pi * (DU * alpha_u**2).sum()


# Free atoms on a radial line.
x_r, w_r = np.polynomial.legendre.leggauss(300)
radius = 1.5 * (1 + x_r) / (1 - x_r)
radial_weight = w_r * 3.0 / (1 - x_r)**2 * 4 * np.pi * radius**2
inside = radius < 60
radius, radial_weight = radius[inside], radial_weight[inside]
line = np.column_stack([0 * radius, 0 * radius, radius])
free_line = {s: free_parts(s, line) for s in SYMBOLS}
free_volume = {s: {k: (radial_weight * radius**3 * d[0]).sum()
                   for k, d in free_line[s].items()} for s in SYMBOLS}

# Molecule.
geometry = f"Na 0 0 0; Cl 0 0 {BOND}"
molecule = {}
for label, options in (("all", {}), ("ecp", {"ecp": ECP})):
    mol = gto.M(atom=geometry, basis=BASIS, verbose=0, **options)
    mf = scf.hf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    molecule[label] = mf
mol_all, mol_ecp = molecule["all"].mol, molecule["ecp"].mol
core_gap = molecule["all"].mo_energy[10] - molecule["all"].mo_energy[9]
assert core_gap > 0.2

grid = dft.gen_grid.Grids(mol_all)
grid.atom_grid = (75, 302)
grid.prune = None
grid.build()
points, weights = grid.coords, grid.weights
centres = mol_all.atom_coords()
occ_core = np.array(molecule["all"].mo_occ)
occ_val = occ_core.copy()
occ_core[10:] = 0
occ_val[:10] = 0
mo = molecule["all"].mo_coeff
mol_density = {"core": density(mol_all, mo, occ_core, points),
               "val": density(mol_all, mo, occ_val, points),
               "ecp": density(mol_ecp, molecule["ecp"].mo_coeff,
                              np.array(molecule["ecp"].mo_occ), points)}
free_grid = {s: free_parts(s, points - centres[i])
             for i, s in enumerate(SYMBOLS)}
mol_density["all"] = mol_density["core"] + mol_density["val"]
mol_density["restored"] = (mol_density["ecp"] + free_grid["Na"]["core"]
                           + free_grid["Cl"]["core"])
distance = {s: np.linalg.norm(points - centres[i], axis=1)
            for i, s in enumerate(SYMBOLS)}


def hirshfeld(symbol, kind, weight_kind, power=3):
    total = sum(free_grid[s][weight_kind][0] for s in SYMBOLS)
    share = free_grid[symbol][weight_kind][0] / np.maximum(total, 1e-30)
    return (weights * share * distance[symbol]**power
            * mol_density[kind][0]).sum()


# Quadrature and core-potential checks.
electron_count = (weights * mol_density["all"][0]).sum()
assert abs(electron_count - mol_all.nelectron) < 5e-3
for s in SYMBOLS:
    on_grid = (weights * distance[s]**3 * free_grid[s]["all"][0]).sum()
    assert abs(on_grid / free_volume[s]["all"] - 1) < 5e-3
    assert abs(all_atom[s]["level"] - ecp_atom[s]["level"]) < 0.01

# Hirshfeld ratios.
ratio = {}
for s in SYMBOLS:
    F = free_volume[s]
    ratio[s] = {k: hirshfeld(s, k, k) / F[k]
                for k in ("all", "val", "ecp", "restored")}
    ratio[s]["fixed"] = hirshfeld(s, "val", "all") / F["val"]
    ratio[s]["mixed"] = hirshfeld(s, "ecp", "ecp") / F["all"]
F = free_volume["Na"]
predicted = ((ratio["Na"]["fixed"] * F["val"] + F["core"])
             / (F["val"] + F["core"]))
core_effect = ratio["Na"]["all"] - ratio["Na"]["fixed"]
assert abs(predicted - ratio["Na"]["all"]) < 0.5 * abs(core_effect)
assert (abs(ratio["Na"]["restored"] - ratio["Na"]["all"])
        < abs(ratio["Na"]["ecp"] - ratio["Na"]["all"]))

# VV10 coefficients.
KINDS = ("all", "val", "ecp", "restored")
vv10 = {s: {k: vv10_response(free_line[s][k], radial_weight) for k in KINDS}
        for s in SYMBOLS}
vv10["NaCl"] = {k: vv10_response(mol_density[k], weights) for k in KINDS}

# Full VV10 kernel between two distant Na atoms, by direct double summation.
atom_grid = dft.gen_grid.Grids(all_atom["Na"]["mol"])
atom_grid.atom_grid = (60, 50)
atom_grid.prune = None
atom_grid.build()
d = free_parts("Na", atom_grid.coords)["all"]
keep = d[0] > 1e-10
xyz, wn = atom_grid.coords[keep], atom_grid.weights[keep] * d[0][keep]
omega = np.sqrt(omega_squared(d[:, keep]))
kappa = VV10_B * 1.5 * np.pi * (d[0][keep] / (9 * np.pi))**(1 / 6)
separation = 500.0
shifted = xyz + np.array([0, 0, separation])
pair_energy = 0.0
for i in range(len(xyz)):
    r2 = ((shifted - xyz[i])**2).sum(axis=1)
    g1, g2 = omega[i] * r2 + kappa[i], omega * r2 + kappa
    pair_energy -= wn[i] * (1.5 * wn / (g1 * g2 * (g1 + g2))).sum()
c6_direct = -pair_energy * separation**6
assert abs(c6_direct / vv10["Na"]["all"][1] - 1) < 0.01

# Where and why the VV10 polarizability of Na changes.
na = free_line["Na"]
w2_all, w2_val = omega_squared(na["all"]), omega_squared(na["val"])
alpha_fixed = (radial_weight * na["val"][0] / w2_all).sum()
assert alpha_fixed < vv10["Na"]["all"][0]
assert vv10["Na"]["val"][0] > alpha_fixed
core_share = na["core"][0] / np.maximum(na["all"][0], 1e-30)
edge = radius[np.argmax(core_share < 0.002)]
change = radial_weight * np.abs(na["all"][0] / w2_all - na["val"][0] / w2_val)
significant = na["all"][0] > 1e-11
outer_share = (change[(radius > edge) & significant].sum()
               / change[significant].sum())
assert outer_share < 0.15

# Reduced charges must not be used as element labels in a D3 lookup.
true_z = [gto.charge(mol_ecp.atom_pure_symbol(i)) for i in (0, 1)]
reduced_z = [int(mol_ecp.atom_charge(i)) for i in (0, 1)]
assert [a - b for a, b in zip(true_z, reduced_z)] == [10, 10]

print(f"NaCl distance: {BOND:.2f} angstrom; basis functions: {mol_all.nao}")
print(f"VV10 parameters: C = {VV10_C}, b = {VV10_B} (dimensionless)")
print(f"Electrons integrated on molecular grid: {electron_count:.5f}")
print(f"True Z of Na, Cl: {true_z}; reduced charges with ECP: {reduced_z}")
for s in SYMBOLS:
    F, v = free_volume[s], ratio[s]
    print(f"{s} highest level, all-electron / ECP: "
          f"{all_atom[s]['level']*HARTREE:.3f} / "
          f"{ecp_atom[s]['level']*HARTREE:.3f} eV")
    print(f"{s} free volume, all / valence / core: {F['all']*VOL:.4f} / "
          f"{F['val']*VOL:.4f} / {F['core']*VOL:.4f} angstrom^3")
    print(f"{s} free volume, ECP: {F['ecp']*VOL:.4f} angstrom^3")
    print(f"{s} core moment in NaCl, all-electron weights: "
          f"{hirshfeld(s, 'core', 'all')*VOL:.4f} angstrom^3")
    print(f"{s} Hirshfeld volume in NaCl, all-electron: "
          f"{hirshfeld(s, 'all', 'all')*VOL:.4f} angstrom^3")
    print(f"{s} ratio, all-electron: {v['all']:.4f}")
    print(f"{s} ratio, core deleted, all-electron weights: {v['fixed']:.4f}")
    print(f"{s} ratio, core deleted everywhere: {v['val']:.4f}")
    print(f"{s} ratio, ECP with ECP reference: {v['ecp']:.4f}")
    print(f"{s} ratio, ECP over all-electron reference: {v['mixed']:.4f}")
    print(f"{s} ratio, ECP with core restored: {v['restored']:.4f}")
    print(f"{s} TS C6 factor, all / core deleted / ECP / restored: "
          + " / ".join(f"{v[k]**2:.4f}" for k in KINDS))
print(f"Na ratio predicted by transferable-core law: {predicted:.4f}")
for s in ("Na", "Cl", "NaCl"):
    print(f"{s} VV10 alpha in this basis and grid, all / core deleted / ECP / restored: "
          + " / ".join(f"{vv10[s][k][0]*VOL:.4f}" for k in KINDS)
          + " angstrom^3")
    print(f"{s} VV10 C6, all / core deleted / ECP / restored: "
          + " / ".join(f"{vv10[s][k][1]*C6_UNIT:.3f}" for k in KINDS)
          + " eV angstrom^6")
    print(f"{s} VV10 C6 change, core deleted / ECP / restored: "
          + " / ".join(f"{100*(vv10[s][k][1]/vv10[s]['all'][1]-1):.2f}"
                       for k in KINDS[1:]) + " percent")
print(f"Na C6 from full kernel at {separation*BOHR:.1f} angstrom: "
      f"{c6_direct*C6_UNIT:.3f} eV angstrom^6")
print(f"Na VV10 alpha, valence density with all-electron omega0: "
      f"{alpha_fixed*VOL:.4f} angstrom^3")
print(f"Na radius where core share falls below 0.2 percent: "
      f"{edge*BOHR:.3f} angstrom")
print(f"Share of absolute alpha change outside it: {100*outer_share:.2f} percent")
print("finished without a failed check")
```

The static VV10 polarizabilities (`alpha`) of Na and NaCl are not converged. They depend strongly on the thin outer tail of the density, and so on the diffuse basis functions and, for NaCl, on the integration grid as well. The gap of about a third between the all-electron and ECP values for NaCl is mostly a numerical artefact and doesn't measure an effect of the core potential. The C6 coefficients are much less sensitive.

Printed output:

```
NaCl distance: 2.40 angstrom; basis functions: 117
VV10 parameters: C = 0.0093, b = 5.9 (dimensionless)
Electrons integrated on molecular grid: 28.00000
True Z of Na, Cl: [11, 17]; reduced charges with ECP: [1, 7]
Na highest level, all-electron / ECP: -4.956 / -4.913 eV
Na free volume, all / valence / core: 18.4743 / 17.2958 / 1.1785 angstrom^3
Na free volume, ECP: 17.6492 angstrom^3
Na core moment in NaCl, all-electron weights: 1.1652 angstrom^3
Na Hirshfeld volume in NaCl, all-electron: 6.2866 angstrom^3
Na ratio, all-electron: 0.3403
Na ratio, core deleted, all-electron weights: 0.2961
Na ratio, core deleted everywhere: 0.2950
Na ratio, ECP with ECP reference: 0.2924
Na ratio, ECP over all-electron reference: 0.2793
Na ratio, ECP with core restored: 0.3369
Na TS C6 factor, all / core deleted / ECP / restored: 0.1158 / 0.0870 / 0.0855 / 0.1135
Cl highest level, all-electron / ECP: -14.879 / -15.019 eV
Cl free volume, all / valence / core: 10.1274 / 9.9761 / 0.1513 angstrom^3
Cl free volume, ECP: 9.8706 angstrom^3
Cl core moment in NaCl, all-electron weights: 0.4020 angstrom^3
Cl Hirshfeld volume in NaCl, all-electron: 11.4276 angstrom^3
Cl ratio, all-electron: 1.1284
Cl ratio, core deleted, all-electron weights: 1.1052
Cl ratio, core deleted everywhere: 1.1251
Cl ratio, ECP with ECP reference: 1.1277
Cl ratio, ECP over all-electron reference: 1.0991
Cl ratio, ECP with core restored: 1.1323
Cl TS C6 factor, all / core deleted / ECP / restored: 1.2733 / 1.2659 / 1.2718 / 1.2821
Na ratio predicted by transferable-core law: 0.3410
Na VV10 alpha in this basis and grid, all / core deleted / ECP / restored: 15.4002 / 17.1116 / 17.7223 / 15.7800 angstrom^3
Na VV10 C6, all / core deleted / ECP / restored: 464.662 / 544.919 / 579.022 / 481.954 eV angstrom^6
Na VV10 C6 change, core deleted / ECP / restored: 17.27 / 24.61 / 3.72 percent
Cl VV10 alpha in this basis and grid, all / core deleted / ECP / restored: 2.1907 / 2.1783 / 2.1817 / 2.1532 angstrom^3
Cl VV10 C6, all / core deleted / ECP / restored: 61.916 / 59.750 / 61.041 / 60.576 eV angstrom^6
Cl VV10 C6 change, core deleted / ECP / restored: -3.50 / -1.41 / -2.16 percent
NaCl VV10 alpha in this basis and grid, all / core deleted / ECP / restored: 7.6736 / 7.5870 / 5.0012 / 5.1052 angstrom^3
NaCl VV10 C6, all / core deleted / ECP / restored: 142.341 / 112.071 / 114.509 / 140.187 eV angstrom^6
NaCl VV10 C6 change, core deleted / ECP / restored: -21.27 / -19.55 / -1.51 percent
Na C6 from full kernel at 264.6 angstrom: 464.795 eV angstrom^6
Na VV10 alpha, valence density with all-electron omega0: 14.8720 angstrom^3
Na radius where core share falls below 0.2 percent: 2.135 angstrom
Share of absolute alpha change outside it: 0.64 percent
finished without a failed check
```
